# Second-order Jahn–Teller route from octahedral hexamethyltungsten towards a trigonal prism, part 1

(Sections cited here and not found follow in the second part.)

## I. Symmetry: which orbitals the Bailar twist can mix

Two simple arguments seem to favour an octahedral shape for W(CH₃)₆. Six equal bond pairs that repel one another are best kept apart at the corners of an octahedron. The first-order Jahn–Teller theorem gives no reason to leave it either, because the closed-shell ground state is not degenerate. The real molecule is nevertheless built on a trigonal prism. Both arguments leave out the mixing of filled and empty orbitals while the nuclei move. The mixing lowers the energy in second order of the displacement, the same order as the ordinary elastic energy, so it can reverse the sign of a force constant.

### Assumptions and statement

The following assumptions define the symmetry problem.

1. The nuclei are clamped, and the electronic energy is a function of their positions.
2. The WC₆ skeleton is a regular octahedron with bond length \(R\) and point group \(O_h\). Each methyl group is represented by one sigma orbital directed at the metal.
3. The electron count is that of a \(d^0\) complex. The six sigma bonding orbitals \(a_{1g}+e_g+t_{1u}\) are filled, and the metal set \(t_{2g}=(d_{yz},d_{zx},d_{xy})\) is empty.

The hydrogen atoms of real methyl groups lower the symmetry. In the arrangement used later it is \(D_{3d}\), and the \(O_h\) labels are then approximate.

The Bailar twist turns two opposite triangular faces against each other about their common threefold axis. Let \(\theta\) be their relative rotation away from the octahedron, so that \(\theta=60^\circ\) is the trigonal prism.

**Theorem.** Under assumptions 1 to 3,

\[
t_{1u}\otimes t_{2g}=A_{2u}\oplus E_u\oplus T_{1u}\oplus T_{2u},
\]

and the infinitesimal Bailar twist belongs to \(T_{2u}\). The twist can therefore mix filled \(t_{1u}\) with empty \(t_{2g}\) orbitals in first order, and this mixing makes a negative or zero contribution to its force constant. The octahedron is unstable along the twist if the contributions of this kind outweigh the positive remainder.

Symmetry thus permits the distortion. Whether it happens depends on energies, which are treated in the second half.

### Lemma 1: the second-order energy

Let \(Q\) be the amplitude of one normalized displacement pattern that is not totally symmetric. Expand the Hamiltonian at fixed electron coordinates:

\[
H(Q)=H_0+QH'+\tfrac12Q^2H''+\dots
\]

Let \(|0\rangle\) be the non-degenerate closed-shell ground state of \(H_0\), and \(|n\rangle\) its excited states, with energies \(E_n>E_0\). Then

\[
E(Q)=E_0+\tfrac12Q^2\left[\langle0|H''|0\rangle-2\sum_{n\ne0}\frac{|\langle n|H'|0\rangle|^2}{E_n-E_0}\right]+\dots
\]

*Proof.* The state \(|0\rangle\) is totally symmetric and \(H'\) is not, so \(\langle0|H'|0\rangle=0\) and there is no linear term. Take the trial state \(|0\rangle+Q\sum_n c_n|n\rangle\). To order \(Q^2\), the expectation value of \(H-E_0\) is

\[
Q^2\left[\tfrac12\langle0|H''|0\rangle+\sum_n\left(c_n\langle0|H'|n\rangle+c_n^*\langle n|H'|0\rangle\right)+\sum_n|c_n|^2(E_n-E_0)\right].
\]

The norm of the trial state is \(1+O(Q^2)\). Dividing by it changes an expression that is already of order \(Q^2\) in higher orders only. Setting the derivative with respect to \(c_n^*\) to zero gives

\[
c_n=-\frac{\langle n|H'|0\rangle}{E_n-E_0}.
\]

The two linear terms then contribute \(-2|\langle n|H'|0\rangle|^2/(E_n-E_0)\), and the quadratic term contributes half as much with a plus sign. The sum is \(-|\langle n|H'|0\rangle|^2/(E_n-E_0)\). Taking the common factor \(\tfrac12\) outside the bracket produces the stated factor 2. ∎

The first term in the bracket is the curvature felt by a frozen electronic state. The second is the relaxation of that state, and it cannot be positive because every denominator is positive.

For the Coulomb Hamiltonian, \(H'\) is a sum of one-electron operators \(h'\), the change in nuclear attraction, plus a number from the nuclear repulsion. A number does not connect different states. Hence \(H'\) connects a closed-shell determinant to determinants in which one electron has moved from a filled orbital \(i\) to an empty orbital \(a\), and the quantity to examine is \(\langle i|h'|a\rangle\).

### Lemma 2: the direct product

If nuclei and electrons are transformed together, the energy operator does not change. The sum \(\sum_mQ_mh'_m\) over the partners of a degenerate mode is therefore invariant, so \(h'_m\) transforms like \(Q_m\). An integral is unchanged by averaging over the group, and this average vanishes unless the integrand contains the totally symmetric representation. For real representations this means that a mode \(\Gamma\) can mix \(t_{1u}\) and \(t_{2g}\) only if \(\Gamma\) occurs in \(t_{1u}\otimes t_{2g}\).

The product of an odd and an even representation is odd. It remains to reduce \(T_1\otimes T_2\) in the rotation group \(O\). Here \(C_2\) denotes a half-turn about a coordinate axis and \(C_2'\) one about a face diagonal.

| | \(E\) | \(8C_3\) | \(3C_2\) | \(6C_4\) | \(6C_2'\) |
|---|---:|---:|---:|---:|---:|
| \(A_1\) | 1 | 1 | 1 | 1 | 1 |
| \(A_2\) | 1 | 1 | 1 | −1 | −1 |
| \(E\) | 2 | −1 | 2 | 0 | 0 |
| \(T_1\) | 3 | 0 | −1 | 1 | −1 |
| \(T_2\) | 3 | 0 | −1 | −1 | 1 |
| \(T_1\otimes T_2\) | 9 | 0 | 1 | −1 | −1 |

The \(T_1\) row is the trace \(1+2\cos\varphi\) of a rotation by \(\varphi\) acting on \((x,y,z)\). The \(T_2\) row follows from \((yz,zx,xy)\). For example, the quarter-turn \(x\to y,\ y\to-x\) sends \(xy\) to \(-xy\) and exchanges the other two functions up to signs, so its trace is −1. The last row is the product of the two rows above it.

The multiplicity of a representation is the sum over classes of class size times both characters, divided by 24:

\[
\begin{aligned}
n(A_1)&=(9+0+3-6-6)/24=0,\\
n(A_2)&=(9+0+3+6+6)/24=1,\\
n(E)&=(18+0+6+0+0)/24=1,\\
n(T_1)&=(27+0-3-6+6)/24=1,\\
n(T_2)&=(27+0-3+6-6)/24=1.
\end{aligned}
\]

The dimensions add up correctly, \(1+2+3+3=9\). Restoring the label \(u\) gives the product in the theorem. ∎

### Lemma 3: the twist is a t₂ᵤ motion

First count the vibrations. A ligand contributes to the character of the displacements only if the operation leaves it in place. The ligand part is therefore the number of unmoved ligands times the trace of the operation on a vector. The metal displacements have the same character as the overall translations, which have to be removed, so these two cancel. The overall rotations, \(T_{1g}\), are subtracted.

For the rotations \(E,C_3,C_2,C_4,C_2'\) the numbers of unmoved ligands are \(6,0,2,2,0\). This gives \(18,0,-2,2,0\), and subtracting \(3,0,-1,1,-1\) leaves

\[
\chi(R)=15,\;0,\;-1,\;1,\;1.
\]

Multiplying each rotation by the inversion gives \(i,S_6,\sigma_h,S_4,\sigma_d\). The unmoved ligands now number \(0,0,4,0,2\) and the vector traces are \(-3,0,1,-1,1\), which gives \(0,0,4,0,2\). Rotation vectors do not change under inversion, so the same \(T_{1g}\) row is subtracted:

\[
\chi(iR)=-3,\;0,\;5,\;-1,\;3.
\]

The even and odd parts are half the sum and half the difference:

\[
\begin{aligned}
\chi_g&=6,\;0,\;2,\;0,\;2 &&=A_1+E+T_2,\\
\chi_u&=9,\;0,\;-3,\;1,\;-1 &&=2T_1+T_2.
\end{aligned}
\]

Adding the rows of the table confirms both decompositions. The vibrations are \(a_{1g}+e_g+t_{2g}+2t_{1u}+t_{2u}\), with a single \(t_{2u}\) set.

Its three components can be written down. In each pattern four ligands move by \(\tfrac12\):

- \(\xi\): the ligands on \(\pm y\) move along \(+x\), those on \(\pm z\) along \(-x\);
- \(\eta\): the ligands on \(\pm z\) move along \(+y\), those on \(\pm x\) along \(-y\);
- \(\zeta\): the ligands on \(\pm x\) move along \(+z\), those on \(\pm y\) along \(-z\).

Each has norm \(\sqrt{4\times\tfrac14}=1\). They are mutually orthogonal because their displacements point along different axes. Inversion exchanges the two ligands on an axis and reverses their displacements, so all three patterns are odd.

The characters of the set follow from one operation of each class:

- The quarter-turn about \(z\) gives \(\xi\to-\eta,\ \eta\to\xi,\ \zeta\to-\zeta\), with trace −1.
- The half-turn about \(z\) gives \(\xi\to-\xi,\ \eta\to-\eta,\ \zeta\to\zeta\), with trace −1.
- The half-turn \(x\leftrightarrow y,\ z\to-z\) gives \(\xi\to-\eta,\ \eta\to-\xi,\ \zeta\to\zeta\), with trace +1.
- A threefold rotation permutes the patterns cyclically, with trace 0.

These are the characters of \(T_2\), so the set is \(t_{2u}\).

Now let \(\mathbf n=(1,1,1)/\sqrt3\) be the twist axis. Rotate the face \((+x,+y,+z)\) by \(+\theta/2\) and the opposite face by \(-\theta/2\). To first order, the ligand at \(R\mathbf e_x\) moves by

\[
\frac{\theta}{2}R\,\mathbf n\times\mathbf e_x=\frac{R\theta}{2\sqrt3}(0,1,-1).
\]

For the ligand at \(-R\mathbf e_x\) both the angle and the position change sign, so its displacement is the same. A general \(t_{2u}\) displacement moves these two ligands by \((0,-Q_\eta/2,Q_\zeta/2)\). Comparison gives \(Q_\eta=Q_\zeta=-R\theta/\sqrt3\), and the threefold symmetry gives the same value for \(Q_\xi\). Therefore

\[
(Q_\xi,Q_\eta,Q_\zeta)=-\frac{R\theta}{\sqrt3}(1,1,1),\qquad Q=|\mathbf Q|=R|\theta|,
\]

with \(\theta\) in radians. This accounts for all six displacements, so the infinitesimal twist lies wholly in \(t_{2u}\). The overall sign only fixes the sense of rotation. ∎

Lemmas 1 to 3 prove the theorem.

### Lemma 4: the form of the coupling

The selection rule says that a coupling may exist. Symmetry also fixes its form. Number the orbitals as \(p_1,p_2,p_3\), which transform like \(x,y,z\), and \(d_1,d_2,d_3=d_{yz},d_{zx},d_{xy}\). Number the modes \(\xi,\eta,\zeta\) as 1, 2, 3. Then, with one real constant \(g\),

\[
\langle p_i|h'_m|d_a\rangle=g\,\varepsilon_{iam},
\]

where \(\varepsilon\) is the antisymmetric symbol with \(\varepsilon_{123}=1\).

*Proof.* Under the half-turn about \(z\), members 1 and 2 of each of the three sets change sign and member 3 does not. The half-turns about \(x\) and \(y\) act correspondingly. Let \(n_1,n_2,n_3\) count how often each number occurs among \(i,a,m\). A non-zero element requires \(n_1+n_2\), \(n_2+n_3\) and \(n_3+n_1\) to be even, so all three counts have the same parity. Their sum is 3, hence each equals 1 and the indices are all different.

The threefold rotation permutes each set cyclically without sign changes, so the six remaining elements reduce to two values, represented by \((i,a,m)=(1,2,3)\) and \((2,1,3)\). The half-turn \(x\leftrightarrow y,\ z\to-z\) sends \(p_1\to p_2\), \(d_2\to-d_1\) and \(\zeta\to\zeta\). The second value is therefore minus the first. ∎

For a displacement \(\mathbf Q\) in the \(t_{2u}\) space, the coupling matrix acts on a vector \(\mathbf v\) of \(d\) coefficients as

\[
(M\mathbf v)_i=g\sum_{a,m}\varepsilon_{iam}v_aQ_m=g(\mathbf v\times\mathbf Q)_i.
\]

If \(\mathbf v\) is parallel to \(\mathbf Q\), the result is zero. If it is perpendicular, the length of \(\mathbf v\) is multiplied by \(|g|Q\). The singular values are thus \(|g|Q,|g|Q,0\), whatever the direction of \(\mathbf Q\).

For the twist, the inactive \(d\) orbital is \((d_{yz}+d_{zx}+d_{xy})/\sqrt3\), and the inactive \(p\) orbital points along the twist axis. In the point group \(D_3\) of the twisted skeleton they have symmetries \(a_1\) and \(a_2\), and so cannot mix. The other two members of each set form \(e\) pairs, which do mix. Two of the three filled \(t_{1u}\) orbitals are therefore stabilized by this coupling.

## II. Energy: when the octahedron gives way

The first half established the following for a regular octahedron with bond length \(R\). The Bailar twist by a relative face angle \(\theta\) belongs to \(t_{2u}\), and its displacement norm is \(Q=R\theta\) for small \(\theta\) in radians. It couples the filled \(t_{1u}\) to the empty \(t_{2g}\) orbitals. For any direction in the \(t_{2u}\) space, two orbital pairs have coupling strength \(gQ\), with \(g>0\) by choice of phase, and the third pair has none.

### Proposition 5: the two-level force constant

To obtain a closed formula, add three assumptions. The electrons are independent; the \(t_{1u}\) and \(t_{2g}\) levels are separated by a constant gap \(D>0\); and all other contributions to the energy are \(\tfrac12K_0Q^2\) with \(K_0>0\). The last term includes ligand repulsion and the mixing of other orbital sets. Then

\[
E(Q)=\tfrac12K_0Q^2-4\left[\sqrt{\frac{D^2}{4}+g^2Q^2}-\frac D2\right],\qquad K=K_0-\frac{8g^2}{D}.
\]

*Proof.* With energies measured from the middle of the gap, each coupled pair has the matrix

\[
\begin{pmatrix}-D/2&gQ\\gQ&D/2\end{pmatrix}.
\]

Its trace is zero and its determinant is \(-(D^2/4+g^2Q^2)\), so its eigenvalues are \(\pm\sqrt{D^2/4+g^2Q^2}\). The lower level falls by the bracket in \(E(Q)\). Two pairs with two electrons each give the factor 4. For \(gQ\ll D\),

\[
\sqrt{\frac{D^2}{4}+g^2Q^2}-\frac D2=\frac{g^2Q^2}{D}-\frac{g^4Q^4}{D^3}+\dots,
\]

and hence

\[
E(Q)=\tfrac12\left(K_0-\frac{8g^2}{D}\right)Q^2+\frac{4g^4}{D^3}Q^4+\dots
\]

The coefficient of \(\tfrac12Q^2\) is \(K\). ∎

Within this model the octahedron is unstable if \(D<8g^2/K_0\). At equality the quartic term is positive and the octahedron is still a minimum. A large gap or a weak coupling therefore protects the octahedron even though the symmetry condition is met. Filling the \(t_{2g}\) orbitals also removes the effect: if both members of a coupled pair are doubly occupied, one falls as much as the other rises.

### Proposition 6: the minimum of the model

Define \(s=4g^2/K_0\). If \(s>D/2\), the minimum lies at

\[
Q_{\min}=\frac1g\sqrt{s^2-\frac{D^2}{4}},
\]

and its depth below the octahedron is \(2(s-D/2)^2/s\).

*Proof.* Write \(W=\sqrt{D^2/4+g^2Q^2}\). Since \(dW/dQ=g^2Q/W\),

\[
\frac{dE}{dQ}=Q\left(K_0-\frac{4g^2}{W}\right).
\]

Besides \(Q=0\), this vanishes at \(W=s\), which gives \(Q_{\min}\). The derivative is negative for smaller positive \(Q\) and positive for larger \(Q\), so the point is a minimum. Using \(K_0/g^2=4/s\),

\[
E(Q_{\min})=\frac2s\left(s^2-\frac{D^2}{4}\right)-4s+2D
=-2s+2D-\frac{D^2}{2s}=-\frac2s\left(s-\frac D2\right)^2.
\]
∎

The depth vanishes at the threshold \(s=D/2\), as it must. For \(D\to0\) it becomes \(8g^2/K_0\), the result for a linear energy gain \(-4gQ\) opposed by a spring.

Symmetry allows the Bailar twist to mix the filled \(t_{1u}\) with the empty \(t_{2g}\) orbitals, and the two-level model shows when this mixing makes the octahedron unstable and where the model's minimum lies. It remains to consider the direction of the distortion and the slope of the energy at the prism, and to compare the model with calculations on W(CH₃)₆ and WH₆.
